# Why mean-field theory overestimates the demixing temperature of an fcc alloy

Take a model alloy on the cation sublattice of cubic GaN–InN. Only nearest neighbours interact, and the interaction energy is 0.26 eV per cation, a rough value for that material. Mean-field theory says that the model alloy can demix below 1509 K. Simulation of the same atoms with the same energies gives about 1230 K; the value adopted in section 6 corresponds to 1231 K. No energy has been changed, so the 278 K must come from how the arrangements of atoms are counted. These notes split the difference into two parts and weigh them.

## 1. The model and its units

Atoms A and B occupy a rigid fcc lattice with \(z=12\) nearest neighbours, and only neighbours interact. Let \(s=+1\) for A and \(s=-1\) for B. The energy of a pair takes three values, so it can be written as

\[
E(s,s')=a+b(s+s')+c\,ss',\qquad c=\frac{E_{AA}+E_{BB}-2E_{AB}}{4}.
\]

Summed over the lattice, the \(b\) term is \(zb\sum_i s_i\), which is constant at fixed composition. With

\[
w=E_{AB}-\tfrac12(E_{AA}+E_{BB})>0,\qquad J=\frac w2=-c,
\]

what remains is \(H=-J\sum_{\langle ij\rangle}s_is_j\). Like atoms attract.

In a random alloy with B fraction \(x\) there are \(z/2\) bonds per atom, and a fraction \(2x(1-x)\) of them are unlike. Each costs \(w\), so the mixing energy is \(\Omega x(1-x)\) with \(\Omega=zw=2zJ\). Hence \(J=\Omega/24\). For \(\Omega=0.26\) eV this is 10.83 meV, or 125.7 K.

Below, \(\tau=k_BT/J\), \(K=1/\tau\), \(v=\tanh K\) and \(m=\langle s\rangle=1-2x\). Free energies \(f\) are per atom in units of \(J\). By symmetry the top of the miscibility gap is at \(x=1/2\), that is \(m=0\).

A useful probe of the mixed phase is \(\chi=\sum_x\langle s_0s_x\rangle\), summed over all sites \(x\) including site 0. If a field term \(-h\sum_i s_i\) (with \(h\) in units of \(J\)) is added, differentiating the Boltzmann average gives \(\partial m/\partial h=\chi/\tau\) at \(m=0\). Since \(h=f'(m)\), it follows that \(\chi=\tau/f''(0)\). The mixed phase becomes unstable where \(\chi\) diverges.

## 2. No correlations: 12

Mean-field theory sets \(\langle ss'\rangle=m^2\) for neighbours. With site fractions \((1\pm m)/2\),

\[
f=-\frac z2m^2+\tau\sum_\pm\frac{1\pm m}{2}\ln\frac{1\pm m}{2},\qquad
f'=-zm+\tau\,\mathrm{artanh}\,m .
\]

Setting \(f'=0\) gives \(m=\tanh(zKm)\). Because \(\mathrm{artanh}\,m>m\) for \(0<m<1\), \(f'\) is positive there whenever \(\tau\ge z\), and the mixed phase is the minimum. At \(m=0\), \(f''=\tau-z\). Therefore

\[
\tau_{\rm MF}=z=12,\qquad \chi_{\rm MF}=\frac{1}{1-zK}.
\]

There is a limit in which this is right. If every atom is coupled to all \(N\) atoms with strength \(zJ/N\), the correlation of any one pair becomes negligible. Exact sums for 2000 and 8000 such atoms locate the transition at 11.994. The fault on the fcc lattice is thus not in the energy or the entropy of mixing as such, but in their use where each atom has a few strong neighbours.

## 3. Neighbour correlations: 10.97

Now let the neighbour correlation \(\varepsilon=\langle ss'\rangle\) be free. The pair probabilities that have the right \(m\) and \(\varepsilon\) are

\[
y_{++}=\frac{1+2m+\varepsilon}{4},\quad y_{--}=\frac{1-2m+\varepsilon}{4},\quad y_{+-}=y_{-+}=\frac{1-\varepsilon}{4}.
\]

Adding the entropies of all \(z/2\) bonds per atom counts each site \(z\) times, so \(z-1\) site entropies are taken away:

\[
f=-\frac z2\varepsilon+\tau\Big[\frac z2\sum y\ln y-(z-1)\sum_\pm \frac{1\pm m}{2}\ln\frac{1\pm m}{2}\Big].
\]

This is the quasi-chemical approximation. The counting is exact in the interior of a tree, a network without closed loops.

**Minimum over \(\varepsilon\).** The changes of the four \(y\) add to zero, so only the logarithms survive:

\[
-\frac z2+\frac{\tau z}{8}\ln\frac{y_{++}y_{--}}{y_{+-}^2}=0
\quad\Rightarrow\quad \frac{y_{++}y_{--}}{y_{+-}^2}=e^{4K}.
\]

At \(m=0\) this reads \((1+\varepsilon)/(1-\varepsilon)=e^{2K}\), hence \(\varepsilon=\tanh K=v\).

**Curvature in \(m\).** Since \(f\) is even in \(m\), the mixed derivative in \(m\) and \(\varepsilon\) vanishes at \(m=0\), and \(\varepsilon\) can be held fixed. The second derivative of \(\sum y\ln y\) is \(\sum(\partial_my)^2/y=2/(1+\varepsilon)\), and that of the site sum is 1. So

\[
f''=\tau\Big[\frac{z}{1+v}-(z-1)\Big]=\tau\,\frac{1-(z-1)v}{1+v},\qquad
\chi_{\rm pair}=\frac{1+v}{1-(z-1)v}.
\]

The divergence is at \(v=1/(z-1)\), where \(e^{2K}=(1+v)/(1-v)=z/(z-2)\):

\[
\tau_{\rm pair}=\frac{2}{\ln[z/(z-2)]}=\frac{2}{\ln(6/5)}=10.97 .
\]

Direct numerical minimisation of \(f\) gives 10.969.

**No earlier jump.** On a tree, let a neighbour \(s'\) feel a field \(g\) (in units of \(k_BT\)) from its other neighbours. Summing over \(s'\) gives \(2\cosh(Ks+g)\), which is proportional to \(e^{us}\) with \(\tanh u=v\tanh g\). Each neighbour has \(z-1\) others, so

\[
g=(z-1)\,\mathrm{artanh}(v\tanh g),\qquad m=\tanh(zu)=\tanh\frac{zg}{z-1}.
\]

For \(g>0\) the slope of the right-hand side is \((z-1)v(1-t^2)/(1-v^2t^2)\) with \(t=\tanh g\). It falls as \(g\) grows. A nonzero solution therefore exists only if the slope at the origin, \((z-1)v\), exceeds 1, which is the condition already found.

## 4. What the first correction consists of

Expand the two susceptibilities:

\[
\chi_{\rm MF}=\sum_{n\ge0}(zK)^n,\qquad
\chi_{\rm pair}=1+\sum_{n\ge1}z(z-1)^{n-1}v^n .
\]

Mean-field theory sums over all walks of \(n\) steps. The pair theory leaves out walks that step straight back. Physically, an atom polarises its neighbour, and mean-field theory lets that response return and act on the atom as if it were independent support. The pair theory also replaces \(K\) by the smaller \(\tanh K\). For large \(z\),

\[
\tau_{\rm pair}=\frac{1}{\mathrm{artanh}[1/(z-1)]}\approx(z-1)-\frac{1}{3(z-1)} .
\]

For \(z=12\) the exclusion of the step back lowers \(\tau\) by 1, and the saturation in \(\tanh K\) by a further 0.03.

The free energy shows the same thing. Near the random value put \(\varepsilon=m^2+\delta\). To second order in \(\delta\), the pair free energy changes by

\[
\Delta f=-\frac z2\delta+\frac{\tau z}{4}\frac{\delta^2}{(1-m^2)^2},
\]

because the second derivative of \(\sum y\ln y\) in \(\varepsilon\) is \(1/(1-m^2)^2\) at \(\delta=0\), and the first is zero. The minimum is at \(\delta=K(1-m^2)^2\), with

\[
\Delta f=-\frac{zK}{4}(1-m^2)^2 .
\]

Clustering thus lowers the free energy most at \(m=0\) and not at all in the pure phases. Its curvature at \(m=0\) is \(+zK\), so \(f''=\tau-z+z/\tau\), and to leading order in \(1/z\) the transition moves from \(z\) to \(z-1\). The mixed phase has already collected part of the energy that separation would bring.

A chain, \(z=2\), shows how large the error can be. The pair formula gives \(\tau=0\), which is correct since a chain has no loops, while mean-field theory gives 2.

## 5. Why the true value must lie lower still

The pair value is a rigorous upper bound for this model. Write \(e^{Kss'}=\cosh K\,(1+v\,ss')\) for every bond and multiply out. Each term selects a set of bonds. After summing over all \(s=\pm1\), the partition function keeps the sets \(F\) in which every site has an even number of bonds. In the numerator of \(\langle s_0s_x\rangle\) the surviving sets \(E\) have odd numbers at 0 and \(x\) alone:

\[
\langle s_0s_x\rangle=\frac{\sum_E v^{|E|}}{\sum_F v^{|F|}} .
\]

A connected piece of \(E\) has an even number of odd sites, so 0 and \(x\) lie in the same piece, and \(E\) contains a self-avoiding path \(\omega\) between them. Choose one and remove it; the rest is an even set. Each \(E\) thus gives a different pair \((\omega,F)\). Allowing all pairs adds positive terms, and the sum over \(F\) cancels:

\[
\langle s_0s_x\rangle\le\sum_{\omega:0\to x}v^{|\omega|}.
\]

For a cluster of one atom and its 12 neighbours at \(\tau=10\), full enumeration gives 1.851 for the summed correlation of the centre with its neighbours. The path sum is 1.866.

To exclude demixing, fix all atoms beyond \(R\) steps to be A and treat them as one site. This boundary favours A most strongly. The same inequality bounds \(\langle s_0\rangle\) by \(\sum_{n\ge R}c_nv^n\), where \(c_n\) counts self-avoiding walks of \(n\) steps. If \(c_n\) grows as \(\mu^n\) and \(v\mu<1\), this tail vanishes as \(R\to\infty\), and there is no demixed phase. A self-avoiding walk never steps straight back, so \(\mu\le z-1\). Hence \(\tau_c\le\tau_{\rm pair}<\tau_{\rm MF}\).

Loops sharpen the bound. Let \(a_n=c_n/12\) be the number of walks with a given first step. Cutting a long walk into pieces of \(n\) steps that share one step gives \(\mu\le a_n^{1/(n-1)}\). Counting yields \(a_3=117\) instead of \(11^2=121\): four walks would close a triangle. At \(n=7\) there are 1 347 679 walks instead of \(11^6=1\,771\,561\), about 76%. So

\[
\mu\le1347679^{1/6}=10.510,\qquad \tau_c\le\frac{1}{\mathrm{artanh}(1/10.510)}=10.478 .
\]

This is a bound and not an estimate, but it places the transition strictly below the pair value.

## 6. The loops, isolated

To vary the loops alone, keep 12 neighbours, the same \(J\) and \(\tau=13\), and change only the wiring. The susceptibilities are:

| System | \(\chi\) |
|---|---|
| mean field | 13.00 |
| tree formula | 6.92 |
| random network, simulated | 6.76 |
| fcc lattice, simulated | 5.66 |

The random network has 4096 atoms and few short loops. It lies 2% below the tree formula; finite size, remaining loops and sampling error can all contribute at this level and were not separated. The fcc lattice lies 16% below the random network. Short loops therefore reduce the response at fixed \(z\), \(J\) and \(\tau\).

The transition itself was located by cluster Monte Carlo through

\[
U=1-\frac{\langle m^4\rangle}{3\langle m^2\rangle^2}.
\]

In a large mixed system \(m\) is Gaussian and \(U\to0\); in a demixed one \(m^2\) is sharp and \(U\to2/3\). Growing the system thus lowers \(U\) above the transition and raises it below. From 256 to 2048 atoms \(U\) goes from 0.539 to 0.602 at \(\tau=9.6\), and from 0.435 to 0.293 at \(\tau=10.0\). The curves cross at \(9.778\pm0.010\). The error is statistical and omits the shift due to finite size. Within these limits the result agrees with established values, which lie between 9.79 and 9.80. The value 9.79 is used below; a change of 0.01 would shift the demixing temperature by about 1 K.

The neighbour correlation at \(\tau=9.8\) is 0.269 in the larger box. The pair theory has \(1/11=0.091\) at its own transition, and mean-field theory has zero. With six bonds per atom, the energy in this box lies \(6\times0.269\,J\approx1.6J\) per atom below that of a random alloy with \(x=1/2\), about a quarter of the \(6J\) gained by complete separation. The box is finite and its composition fluctuates, so this is only a rough figure for the mixed phase. With 16384 atoms the correlation falls to about 0.25, or \(1.5J\) per atom.

## 7. The weights

With \(J/k_B=125.7\) K the two contributions are:

| Step | Change in \(\tau\) | Change in K |
|---|---|---|
| neighbour correlations without loops | −1.03 | −130 |
| closed loops | −1.18 | −148 |

The second entry is what remains after a theory that is exact without loops. Relative to 9.79, mean-field theory is 22.6% too high and the pair theory 12.0%. The split depends on the quantity compared: in \(\chi\) at \(\tau=13\) the step from mean field to the tree formula is much larger than the step from the tree formula to the fcc lattice.

At a growth temperature of 1000 K (\(\tau=7.954\)) the equilibrium indium solubility of the model alloy is 0.069 in mean-field theory, 0.082 in the pair theory and 0.087 in simulation with 2048 atoms (0.088 with 16384). Mean-field theory is then about 21% too low relative to simulation. Conversely, if \(\Omega\) is inferred from a known demixing temperature, mean-field theory gives \(2k_BT_c\), whereas this model requires \((24/9.79)k_BT_c\approx2.45\,k_BT_c\).

## 8. The real alloy

The model takes the size of \(\Omega\) from GaN–InN, but not its origin. In the real alloy \(\Omega\) comes largely from the mismatch in bond length. That strain energy is not a nearest-neighbour attraction: once the atoms relax, it can favour unlike neighbours at short range even though \(\Omega\) is positive. The 278 K and its split therefore belong to the model, and should not be used as a correction for real GaN–InN.

The temperatures also describe stress-relieved phases in equilibrium, and an epitaxial film can break both conditions. Suppose that layers whose composition deviates by \(\delta x\) from the average stay coherent on a (001) substrate matched to that average, with in-plane strain \(e\) and free normal strain \(e_z\). The elastic energy density is

\[
\tfrac12C_{11}(2e^2+e_z^2)+C_{12}(e^2+2ee_z).
\]

Its minimum over \(e_z\) is at \(e_z=-2C_{12}e/C_{11}\), which gives \(Me^2\) with \(M=C_{11}+C_{12}-2C_{12}^2/C_{11}\). Rough constants of 240 and 130 GPa give \(M=229\) GPa. With a mismatch \(\eta=0.10\) between the end compounds, \(|e|=\eta\,\delta x\). The volume per cation is \(a^3/4\) with \(a=0.47\) nm, so the cost per cation is \(E_c(\delta x)^2\) with \(E_c=M\eta^2a^3/4=0.371\) eV. Mixing contributes \(-\Omega(\delta x)^2\), so \(\Omega\) is replaced by \(\Omega-E_c=-0.111\) eV. Within linear elasticity and mean-field theory, and with these constants, which suit \(x\approx1/2\), such coherent layers do not demix at any temperature. The statement has two limits. Indium-rich alloys are softer, and \(\Omega-E_c\) rises to about zero at the InN end. It also holds only for layers uniform in the plane. A lateral composition wave with a wavelength of about five film thicknesses relaxes at the free surface and costs only about \(0.47E_c\) (for \(C_{44}\) between 90 and 150 GPa). That leaves about \(+0.085\) eV and a mean-field instability near 500 K. In either geometry this effect outweighs everything in section 7. Slow diffusion in the solid can also keep a film from equilibrium. GaN also grows as wurtzite, whose cations also have 12 neighbours but form an hcp lattice, for which 9.79 was not computed.

Smaller corrections can be sized with assumed inputs:

- **Vibrations.** If \(\Omega\) falls by \(0.2k_BT\), then \(k_BT=(9.79/24)(\Omega-0.2k_BT)\), and 1231 K becomes 1138 K, a change of −7.5%.
- **Asymmetry.** Replacing \(\Omega\) by \(\Omega+0.02\,\mathrm{eV}\,(1-2x)\) raises the mean-field temperature by 1.3% and moves the critical composition to \(x=0.44\).
- **Range.** If attractive couplings extend to more distant neighbours, let \(J_j\) be the coupling of an atom to neighbour \(j\), with \(j\) running over all neighbours, near and distant. The path bound then gives at most \(\sum_n(\sum_j\tanh K_j)^n\), with \(K_j=J_j/k_BT\). This converges if \(\sum_jJ_j<k_BT\). At fixed \(\Omega\) the demixing temperature can therefore not exceed the mean-field 1509 K.

The computed values are collected in the numerical output below.

## Table of computed values

```
Demixing temperatures, k_B T / J
mean field                         12.00
fully connected model, exact sums  11.994
pair approximation, formula        10.9696
pair approximation, minimised      10.9690
rigorous upper bound from walks    10.478
Monte Carlo, this program          9.778 +- 0.010
Monte Carlo benchmark (input)      9.79
mean field / benchmark             1.226
pair approximation / benchmark     1.120
Walks and correlations
walks per first step, n=2..7       11 117 1225 12711 131143 1347679
bound on walk growth constant      10.510
pair <ss'> at its transition       0.0909
MC <ss'> at 9.8, 2048 sites        0.269
13 sites, tau=10: exact corr. sum  1.851
13 sites, tau=10: path bound       1.866
Binder cumulants at 9.6, 9.8, 10.0
256 sites                          0.539 0.486 0.435
2048 sites                         0.602 0.475 0.293
Susceptibility chi at k_B T / J = 13
mean field                         13.00
tree (pair) formula                6.92
random graph, 12 neighbours, MC    6.76
fcc, MC                            5.66
Example: cubic GaN-InN, rough inputs
Omega                              0.26 eV per cation
J                                  10.83 meV
J / k_B                            125.7 K
demixing, mean field               1509 K
demixing, pair approximation       1379 K
demixing, benchmark 9.79           1231 K
growth temperature                 1000 K
growth temperature, k_B T / J      7.954
In solubility x, mean field        0.0691
In solubility x, pair              0.0816
In solubility x, Monte Carlo       0.0874
Neglected effects, rough or assumed inputs
C11, C12                           240, 130 GPa
mismatch, lattice constant         0.10, 0.47 nm
biaxial modulus                    229 GPa
coherency energy term              0.371 eV per cation
Omega minus coherency term         -0.111 eV
assumed vibrational entropy term   0.2 k_B per cation
demixing with that entropy         1138 K
change from that entropy           -7.5 %
assumed asymmetry of Omega         0.02 eV
mean-field change from asymmetry   1.3 %
critical x with that asymmetry     0.444
```
